# Setting the Oxide Capacitance in Interface-Trap Extraction from Quasi-Static Capacitance: a numerical check

```python
"""
Result under test: for a MOS capacitor in equilibrium the Berglund integral
    psi(V) = psi(V0) + integral of (1 - C/Cox) dV
recovers the surface potential, and C*Cox/(Cox-C) - Cs(psi) = q * (thermally
averaged trap density per eV).  If Cox*(1+err) is assumed, eta = err/(1+err),
the capacitance error at fixed psi is -(eta/(2 Cox)) d2(Q^2)/dpsi2, which for a
trap-free device is -eta*eps_s*q^2*(p_s+n_s)/(kT*Cox).
Symbols: V gate voltage from flat band, Q gate charge from flat band (C/m2),
C quasi-static capacitance, Cs semiconductor capacitance, p_s and n_s surface
carrier densities.  SI inside; energies in eV above the valence band edge.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, quad
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit, airy, ai_zeros

q, kB, hbar, m0 = sc.e, sc.k, sc.hbar, sc.m_e
# rough typical values for silicon with a thermal oxide
T, t_ox, k_ox, k_si = 300.0, 10e-9, 3.9, 11.7
NA, ni, gap = 1e22, 1e16, 1.12
floor, edge, width = 5e14, 2e16, 0.06      # trap profile: m^-2 eV^-1, eV
vt = kB * T / q
eps_s, eps_ox = k_si * sc.epsilon_0, k_ox * sc.epsilon_0
cox = eps_ox / t_ox
phi_f = vt * np.log(NA / ni)
e_flat = gap / 2 - phi_f                   # Fermi level above Ev at flat band


def trap_density(e):
    return floor + edge * (np.exp(-e / width) + np.exp(-(gap - e) / width))


e_grid = np.linspace(0, gap, 561)
weights = np.full(e_grid.size, e_grid[1])
weights[[0, -1]] *= 0.5
trap_weights = trap_density(e_grid) * weights


def exp_rest(u):
    """exp(u) - 1 - u without cancellation near zero"""
    small = np.clip(u, -0.05, 0.05)
    series = small**2 / 2 * (1 + small / 3 * (1 + small / 4 * (
        1 + small / 5 * (1 + small / 6))))
    return np.where(np.abs(u) < 0.05, series, np.expm1(u) - u)


def semi_charge(psi, p=NA):
    u = np.asarray(psi) / vt
    g = exp_rest(-u) + (ni / p)**2 * exp_rest(u)
    return np.sign(u) * np.sqrt(2 * eps_s * kB * T * p * g)


def semi_cap(psi, p=NA):
    u = np.asarray(psi) / vt
    u = np.where(np.abs(u) < 1e-6, 1e-6, u)
    r = (ni / p)**2
    g = exp_rest(-u) + r * exp_rest(u)
    slope = -np.expm1(-u) + r * np.expm1(u)
    return np.sqrt(2 * eps_s * kB * T * p) / vt * np.abs(slope) / (2 * np.sqrt(g))


def trapped(psi):
    psi = np.atleast_1d(psi)
    return expit((e_flat + psi[:, None] - e_grid) / vt) @ trap_weights


def gate_charge(psi, traps=True):
    total = semi_charge(psi)
    if traps:
        total = total + q * (trapped(psi) - trapped(0.0))
    return total


def solve_psi(v, traps=True):
    """bisection of V = psi + Q/Cox for all gate voltages at once"""
    v = np.atleast_1d(v)
    lo, hi = np.full(v.size, -0.6), np.full(v.size, 1.5)
    for _ in range(55):
        mid = (lo + hi) / 2
        high = mid + gate_charge(mid, traps) / cox > v
        hi = np.where(high, mid, hi)
        lo = np.where(high, lo, mid)
    return (lo + hi) / 2


def measure(v, traps=True, step=1e-3):
    """capacitance as charge difference over a small gate step"""
    up, down = solve_psi(v + step / 2, traps), solve_psi(v - step / 2, traps)
    return (gate_charge(up, traps) - gate_charge(down, traps)) / step


def berglund(v, c, cox_used, i0, psi0):
    area = cumulative_trapezoid(1 - c / cox_used, v, initial=0)
    return psi0 + area - area[i0]


def extract(energy, v, c, err, i0, psi0=0.0):
    """trap density (m^-2 eV^-1) at given energies, Cox wrong by err"""
    used = cox * (1 + err)
    psi = berglund(v, c, used, i0, psi0)
    keep = (v > -0.3) & (v < 1.3)
    cp = 1 / (1 / c[keep] - 1 / used)
    dens = (cp - semi_cap(psi[keep])) / q
    return CubicSpline(e_flat + psi[keep], dens)(energy)


def eta_of(err):
    return err / (1 + err)


# --- semiconductor charge against a finite-difference Poisson solution
def poisson_charge(psi_s):
    u_s, r = psi_s / vt, (ni / NA)**2
    length = np.sqrt(eps_s * kB * T / (q**2 * NA))
    x = np.linspace(0, 20, 8001)
    h = x[1]
    if u_s > 0:
        u = u_s * np.clip(1 - x / np.sqrt(2 * u_s), 0, None)**2
    else:
        u = u_s * np.exp(-x)
    u[-1] = 0.0
    for _ in range(300):
        w = u[1:-1]
        rhs = (1 - r) - np.exp(-w) + r * np.exp(w)
        res = (u[:-2] - 2 * w + u[2:]) / h**2 - rhs
        band = np.full((3, w.size), 1 / h**2)
        band[1] = -2 / h**2 - np.exp(-w) - r * np.exp(w)
        du = solve_banded((1, 1), band, -res)
        u[1:-1] += np.clip(du, -1, 1)
        if np.max(np.abs(du)) < 1e-8:
            break
    else:
        raise AssertionError("Poisson iteration did not converge")
    dens = (1 - r) - np.exp(-u) + r * np.exp(u)
    return q * NA * length * np.trapezoid(dens, x) if hasattr(
        np, "trapezoid") else q * NA * length * np.trapz(dens, x)


poisson_dev = 0.0
for p_test in (-0.12, 0.35, 0.78):
    dev = abs(poisson_charge(p_test) / float(semi_charge(p_test)) - 1)
    poisson_dev = max(poisson_dev, dev)
    slope_fd = (semi_charge(p_test + 1e-5) - semi_charge(p_test - 1e-5)) / 2e-5
    assert abs(slope_fd / semi_cap(p_test) - 1) < 1e-5
assert poisson_dev < 1e-3

# --- synthetic curve and recovery of the surface potential
v = np.arange(-600, 301) * 5e-3
i_fb = 600
psi_true = solve_psi(v)
c = measure(v)
errors = []
for skip in (4, 2, 1):
    psi_rec = berglund(v[::skip], c[::skip], cox, i_fb // skip, 0.0)
    errors.append(np.max(np.abs(psi_rec - psi_true[::skip])))
assert errors[2] < 1e-4 and errors[1] / errors[2] > 3

# --- extracted density equals the thermal average of the true one


def thermal_average(e_f):
    def kernel(e):
        f = expit((e_f - e) / vt)
        return trap_density(e) * f * (1 - f) / vt
    return quad(kernel, 0, gap, points=[e_f], epsrel=1e-9, limit=200)[0]


table_e = np.array([0.22, 0.30, 0.40, 0.56, 0.70, 0.80, 0.85, 0.90, 0.95])
averaged = np.array([thermal_average(e) for e in table_e])
right = extract(table_e, v, c, 0.0, i_fb)
assert np.max(np.abs(right / averaged - 1)) < 0.015

# --- surface potential error: eta times the oxide voltage
err = 0.01
psi_wrong = berglund(v, c, cox * (1 + err), i_fb, 0.0)
shift = psi_wrong - berglund(v, c, cox, i_fb, 0.0)
assert np.max(np.abs(shift - eta_of(err) * (v - psi_true))) < 1e-6


# --- first-order error law with traps
def law(energy):
    """error of the density per unit eta, from the model charge"""
    p, h = energy - e_flat, 1e-3
    sq = [gate_charge(p + s)**2 for s in (-h, 0.0, h)]
    return -(sq[0] - 2 * sq[1] + sq[2]) / h**2 / (2 * cox * q)


tiny = 1e-3
d_eta = eta_of(tiny) - eta_of(-tiny)
slope_num = (extract(table_e, v, c, tiny, i_fb)
             - extract(table_e, v, c, -tiny, i_fb)) / d_eta
law_dev = np.max(np.abs(slope_num / law(table_e) - 1))
assert law_dev < 0.02

# --- trap-free device: false density follows the surface carriers
v0 = np.arange(-80, 281) * 5e-3
c0 = measure(v0, traps=False)
clean = extract(table_e, v0, c0, 0.0, 80)
assert np.max(np.abs(clean)) < 1e13


def carriers(energy):
    return 2 * ni * np.cosh((energy - gap / 2) / vt)


edge_e = np.array([0.22, 0.26, 0.30, 0.85, 0.90, 0.95])
false_num = (extract(edge_e, v0, c0, tiny, 80)
             - extract(edge_e, v0, c0, -tiny, 80)) / d_eta
false_law = -eps_s * carriers(edge_e) / (cox * vt)
carrier_dev = np.max(np.abs(false_num / false_law - 1))
assert carrier_dev < 0.02
false_mid = (extract(gap / 2, v0, c0, tiny, 80)
             - extract(gap / 2, v0, c0, -tiny, 80)) / d_eta
assert abs(false_mid) < 1e-3 * abs(false_num[0])

# --- energy window set by the Cox error alone, classical Cs taken as exact
fine = np.arange(0.13, 1.0, 0.001)


def window(deviation, limit):
    bad = np.abs(deviation) > limit
    below, above = fine < gap / 2, fine > gap / 2
    return fine[bad & below].max(), fine[bad & above].min()


tol = 0.10
half = vt * np.log(tol * floor * vt * cox / (eta_of(err) * eps_s * ni))
clean_win = window(extract(fine, v0, c0, err, 80)
                   - extract(fine, v0, c0, 0.0, 80), tol * floor)
assert abs(clean_win[0] - (gap / 2 - half)) < 0.005
assert abs(clean_win[1] - (gap / 2 + half)) < 0.005
base = extract(fine, v, c, 0.0, i_fb)
wins = {e: window(extract(fine, v, c, e, i_fb) / base - 1, tol)
        for e in (0.01, -0.01, 0.03)}

# --- choice of anchor
mid = gap / 2
mid_right = float(extract(mid, v, c, 0.0, i_fb))
mid_fb = float(extract(mid, v, c, err, i_fb))
mid_acc = float(extract(mid, v, c, err, 0, psi_true[0]))
acc_shift = -eta_of(err) * (v[0] - psi_true[0])
got = berglund(v, c, cox * (1 + err), 0, psi_true[0])[i_fb]
assert abs(got - acc_shift) < 1e-4
c_fb = float(semi_cap(0.0))
target = 1 / (1 / c_fb + 1 / (cox * (1 + err)) - 1 / cox)
psi_star = brentq(lambda p: float(semi_cap(p)) - target, -0.02, 0.02)
hf_shift = -psi_star
hf_law = 3 * vt * eta_of(err) * c_fb / cox
assert abs(hf_shift / hf_law - 1) < 0.03
mid_hf = float(extract(mid, v, c, err, i_fb, hf_shift))
assert abs(mid_acc - mid_right) > 5 * abs(mid_fb - mid_right)

# --- oxide capacitance read off in accumulation
naive = c[0] / cox - 1
naive_d = extract(np.array([mid, 0.90]), v, c, naive, i_fb)
right_90 = float(extract(0.90, v, c, 0.0, i_fb))

# --- neglected effects
q_acc = abs(float(gate_charge(psi_true[:1])[0]))
v_ox = abs(v[0] - psi_true[0])
field = v_ox / t_ox
a1 = ai_zeros(1)[0][0]
norm = quad(lambda s: airy(s + a1)[0]**2, 0, 15)[0]
mean_s = quad(lambda s: s * airy(s + a1)[0]**2, 0, 15)[0] / norm


def confined_drop(charge, mass=0.29 * m0):
    """band bending of a one-subband layer, mean field = half surface field"""
    f_mean = charge / (2 * eps_s)
    return charge * mean_s * (hbar**2 / (2 * mass * q * f_mean))**(1 / 3) / eps_s


inv_c = (confined_drop(1.01 * q_acc) - confined_drop(0.99 * q_acc)) / (0.02 * q_acc)
confined_err = 1 / (1 + cox * inv_c) - 1
p_surface = NA * np.exp(-psi_true[0] / vt)
n_valence = 2 * (m0 * kB * T / (2 * np.pi * hbar**2))**1.5
barrier, m_ox = 3.1 * q, 0.42 * m0
rest = max(barrier - q * v_ox, 0.0)
wkb = 4 * np.sqrt(2 * m_ox) * (barrier**1.5 - rest**1.5) / (3 * q * hbar * field)
j_tun = q**3 * field**2 * m0 / m_ox / (8 * np.pi * sc.h * barrier) * np.exp(-wkb)
dope = (semi_cap(phi_f) - semi_cap(phi_f, 1.05 * NA)) / q
sigma, v_th, tau_g = 1e-20, 1e5, 1e-5
t_trap = 1 / (4 * sigma * v_th * ni)
depth = np.sqrt(4 * eps_s * phi_f / (q * NA))
ramp = q * ni * depth / (tau_g * cox)

# --- report
U = 100.0          # F/m2 to uF/cm2
D = 1e-14          # m^-2 eV^-1 to 1e10 cm^-2 eV^-1
print(f"T {T:.0f} K, oxide {t_ox*1e9:.0f} nm, acceptors {NA*1e-6:.1e} cm^-3")
print(f"n_i {ni*1e-6:.1e} cm^-3, gap {gap:.2f} eV, k_ox {k_ox}, k_si {k_si}")
print(f"traps: floor {floor*D:.0f}, edge {edge*D:.0f} (1e10/cm2/eV), "
      f"decay {width:.2f} eV")
print(f"kT/q {vt*1e3:.2f} mV, phi_F {phi_f:.4f} V, E_F-E_v flat {e_flat:.4f} eV")
print(f"Cox {cox*U:.4f}, flat-band Cs {c_fb*U:.4f} uF/cm2")
print(f"Poisson check, largest relative deviation {poisson_dev:.1e}")
print("largest error of recovered psi for voltage spacing 20, 10, 5 mV:")
print("  " + ", ".join(f"{e*1e3:.4f}" for e in errors) + " mV")
k = int(np.argmin(np.abs(psi_true - phi_f)))
psi_k = berglund(v, c, cox, i_fb, 0.0)[k]
cp_k = 1 / (1 / c[k] - 1 / cox)
cs_k = float(semi_cap(psi_k))
print(f"Near midgap: V {v[k]:.3f} V, C {c[k]*U:.5f} uF/cm2")
print(f"  psi recovered {psi_k:.5f} V, true {psi_true[k]:.5f} V")
print(f"  Cp {cp_k*U:.5f}, Cs {cs_k*U:.5f}, Cit {(cp_k-cs_k)*U:.5f} uF/cm2")
print(f"  trap density {(cp_k-cs_k)/q*D:.3f} (1e10/cm2/eV)")
print("Densities in 1e10/cm2/eV; law = first-order shift for +1%")
print(" E-Ev/eV  point  thermal  right    +1%     -1%     law")
plus = extract(table_e, v, c, 0.01, i_fb)
minus = extract(table_e, v, c, -0.01, i_fb)
shifts = law(table_e) * eta_of(0.01)
for j, e in enumerate(table_e):
    print(f"  {e:.2f}  {trap_density(e)*D:7.3f} {averaged[j]*D:7.3f} "
          f"{right[j]*D:7.3f} {plus[j]*D:7.3f} {minus[j]*D:7.3f} "
          f"{shifts[j]*D:7.3f}")
print(f"Error law: largest relative deviation {law_dev:.1e}")
print(f"Carrier law, trap-free: largest relative deviation {carrier_dev:.1e}")
print(f"10% window, flat {floor*D:.0f}e10 density, +1%: formula "
      f"{mid-half:.3f} to {mid+half:.3f} eV")
print(f"  from trap-free curve {clean_win[0]:.3f} to {clean_win[1]:.3f} eV")
for e, w in wins.items():
    print(f"10% window, example traps, Cox {e*100:+.0f}%: "
          f"{w[0]:.3f} to {w[1]:.3f} eV")
print(f"Midgap density, right Cox {mid_right*D:.3f} (1e10/cm2/eV)")
print(f"  +1%, true flat-band anchor {mid_fb*D:.3f}")
print(f"  +1%, high-frequency anchor if no trap responds {mid_hf*D:.3f}, shift {hf_shift*1e3:.3f} mV")
print(f"  +1%, accumulation anchor {mid_acc*D:.3f}, shift {acc_shift*1e3:.2f} mV")
print(f"Cox read at {v[0]:.0f} V: error {naive*100:.2f}%")
print(f"  density at midgap {naive_d[0]*D:.3f}, at 0.90 eV {naive_d[1]*D:.3f} "
      f"(right {right_90*D:.3f})")
print(f"Hole confinement, rough one-subband estimate: Cox read at {v[0]:.0f} V off by {confined_err*100:.1f}%")
print(f"Surface holes there (Boltzmann) / N_v: {p_surface/n_valence:.1f}")
print(f"Oxide voltage {v_ox:.3f} V, field {field*1e-8:.2f} MV/cm")
print(f"Tunnel current, rough {j_tun*1e-4:.0e} A/cm2")
print(f"Doping taken 5% high: midgap density {dope*D:+.3f} (1e10/cm2/eV)")
print(f"Midgap trap response {t_trap*1e3:.0f} ms (cross-section 1e-16 cm2)")
print(f"Ramp upper bound, full-depletion generation (quasi-static inversion needs far slower): {ramp*1e3:.1f} mV/s "
      f"(generation lifetime {tau_g*1e6:.0f} us)")
print("verified")
```

Running it gives:

```
T 300 K, oxide 10 nm, acceptors 1.0e+16 cm^-3
n_i 1.0e+10 cm^-3, gap 1.12 eV, k_ox 3.9, k_si 11.7
traps: floor 5, edge 200 (1e10/cm2/eV), decay 0.06 eV
kT/q 25.85 mV, phi_F 0.3572 V, E_F-E_v flat 0.2028 eV
Cox 0.3453, flat-band Cs 0.2534 uF/cm2
Poisson check, largest relative deviation 6.8e-05
largest error of recovered psi for voltage spacing 20, 10, 5 mV:
  0.1842, 0.0462, 0.0117 mV
Near midgap: V 0.465 V, C 0.04972 uF/cm2
  psi recovered 0.35793 V, true 0.35794 V
  Cp 0.05808, Cs 0.04999, Cit 0.00809 uF/cm2
  trap density 5.049 (1e10/cm2/eV)
Densities in 1e10/cm2/eV; law = first-order shift for +1%
 E-Ev/eV  point  thermal  right    +1%     -1%     law
  0.22   10.112  12.015  12.015  11.306  12.742  -0.711
  0.30    6.348   6.865   6.864   6.825   6.903  -0.039
  0.40    5.256   5.354   5.354   5.344   5.364  -0.010
  0.56    5.035   5.049   5.049   5.038   5.060  -0.011
  0.70    5.184   5.255   5.255   5.240   5.271  -0.016
  0.80    5.966   6.337   6.337   6.281   6.397  -0.058
  0.85    7.222   8.070   8.070   7.884   8.269  -0.191
  0.90   10.112  12.015  12.019  11.147  12.963  -0.897
  0.95   16.763  20.810  20.841  15.715  26.505  -5.327
Error law: largest relative deviation 4.7e-04
Carrier law, trap-free: largest relative deviation 6.4e-04
10% window, flat 5e10 density, +1%: formula 0.224 to 0.896 eV
  from trap-free curve 0.224 to 0.897 eV
10% window, example traps, Cox +1%: 0.200 to 0.914 eV
10% window, example traps, Cox -1%: 0.202 to 0.910 eV
10% window, example traps, Cox +3%: 0.239 to 0.870 eV
Midgap density, right Cox 5.049 (1e10/cm2/eV)
  +1%, true flat-band anchor 5.038
  +1%, high-frequency anchor if no trap responds 5.065, shift 0.564 mV
  +1%, accumulation anchor 6.418, shift 27.34 mV
Cox read at -3 V: error -1.87%
  density at midgap 5.069, at 0.90 eV 13.847 (right 12.019)
Hole confinement, rough one-subband estimate: Cox read at -3 V off by -4.7%
Surface holes there (Boltzmann) / N_v: 4.1
Oxide voltage 2.761 V, field 2.76 MV/cm
Tunnel current, rough 2e-30 A/cm2
Doping taken 5% high: midgap density -0.771 (1e10/cm2/eV)
Midgap trap response 25 ms (cross-section 1e-16 cm2)
Ramp upper bound, full-depletion generation (quasi-static inversion needs far slower): 14.1 mV/s (generation lifetime 10 us)
verified
```
